# Independent Sampling of Pinned Surface Steps by Backward Partition Sums: test program

```python
"""
Result under test: a solid-on-solid step with both ends fixed can be drawn with
exactly its Boltzmann probability, one kink after another, from backward sums.

Columns i = 0..L carry integer heights h_i; h_0 and h_L are fixed.
Energy = kink_energy * sum |h_i - h_(i-1)| + sum over interior columns of V(h_i).
q = exp(-kink_energy/kT), u(h) = exp(-V(h)/kT), heights obey |h| <= max_height.
Z_i(h) = summed weight of all continuations from height h at column i to the end.
Kink law: P_i(h -> h') = q^|h'-h| u(h') Z_(i+1)(h') / Z_i(h), u = 1 at the end.
Heights are in lattice sites, energies in eV.
"""
import itertools
import numpy as np
from scipy import constants

rng = np.random.default_rng(20240)


def kink_matrix(max_height, weight):
    heights = np.arange(-max_height, max_height + 1)
    return heights, weight ** np.abs(heights[:, None] - heights[None, :]).astype(float)


def backward_sums(kinks, site_weight, length, end_index):
    """Rescaled Z_i(h) and the logarithms of the removed factors."""
    sums = np.zeros((length + 1, len(kinks)))
    log_scale = np.zeros(length + 1)
    sums[length, end_index] = 1.0
    for i in range(length - 1, -1, -1):
        ahead = sums[i + 1] * (site_weight if i + 1 < length else 1.0)
        sums[i] = kinks @ ahead
        largest = sums[i].max()
        sums[i] /= largest
        log_scale[i] = log_scale[i + 1] + np.log(largest)
    return sums, log_scale


def log_partition(kinks, site_weight, length, start_index, end_index):
    sums, log_scale = backward_sums(kinks, site_weight, length, end_index)
    return np.log(sums[0, start_index]) + log_scale[0]


def kink_probabilities(kinks, site_weight, length, end_index):
    sums, _ = backward_sums(kinks, site_weight, length, end_index)
    tables = np.empty((length, len(kinks), len(kinks)))
    for i in range(length):
        ahead = sums[i + 1] * (site_weight if i + 1 < length else 1.0)
        tables[i] = kinks * ahead[None, :]
        tables[i] /= tables[i].sum(axis=1, keepdims=True)
    return tables


def draw_steps(tables, start_index, count):
    """Independent configurations as height indices, shape (count, L+1)."""
    paths = np.empty((count, len(tables) + 1), dtype=int)
    paths[:, 0] = start_index
    for i, table in enumerate(tables):
        cumulative = np.cumsum(table, axis=1)
        cumulative /= cumulative[:, -1:]
        dice = rng.random(count)
        paths[:, i + 1] = (cumulative[paths[:, i]] <= dice[:, None]).sum(axis=1)
    return paths


def midpoint_distribution(kinks, site_weight, length, start_index, end_index):
    """Height distribution at column L//2 from powers of the transfer matrix."""
    middle = length // 2
    transfer = kinks * site_weight[None, :]
    left = np.linalg.matrix_power(transfer, middle)[start_index]
    right = (np.linalg.matrix_power(transfer, length - middle - 1) @ kinks)[:, end_index]
    return left * right / np.sum(left * right)


# ---- example parameters (rough values, fcc(001) metal step regime) ----
kink_energy = 0.12
temperature = 500.0
spacing_nm = 0.25
length = 200
neighbour_distance = 8
max_height = neighbour_distance - 1
start, end = -2, 2
draws = 20000
kT = constants.k * temperature / constants.e
q = np.exp(-kink_energy / kT)
heights, kinks = kink_matrix(max_height, q)
no_potential = np.ones(len(heights))
s_index, e_index = start + max_height, end + max_height

# ---- full enumeration of a small step in an uneven potential ----
small_length, small_max, small_q = 4, 2, 0.35
small_heights, small_kinks = kink_matrix(small_max, small_q)
small_u = np.exp(-np.array([0.3, -0.4, 0.5, 0.1, -0.2]))
small_start, small_end = 2, 3
small_tables = kink_probabilities(small_kinks, small_u, small_length, small_end)
all_paths, path_weights, chain_products = [], [], []
for interior in itertools.product(range(5), repeat=small_length - 1):
    path = (small_start,) + interior + (small_end,)
    jumps = sum(abs(path[i + 1] - path[i]) for i in range(small_length))
    path_weights.append(small_q ** jumps * np.prod([small_u[j] for j in interior]))
    chain_products.append(np.prod([small_tables[i, path[i], path[i + 1]]
                                   for i in range(small_length)]))
    all_paths.append(path)
path_weights = np.array(path_weights)
exact_probability = path_weights / path_weights.sum()
path_error = np.max(np.abs(np.array(chain_products) / exact_probability - 1))
assert path_error < 1e-11
small_log_z = log_partition(small_kinks, small_u, small_length, small_start, small_end)
assert abs(small_log_z - np.log(path_weights.sum())) < 1e-11
enumerated_mid = np.bincount([p[2] for p in all_paths], weights=exact_probability, minlength=5)
assert np.allclose(enumerated_mid, midpoint_distribution(
    small_kinks, small_u, small_length, small_start, small_end), atol=1e-12)
small_count = 100000
small_draws = draw_steps(small_tables, small_start, small_count)
assert np.all(small_draws[:, -1] == small_end)
codes = small_draws[:, 1] * 25 + small_draws[:, 2] * 5 + small_draws[:, 3]
observed = np.bincount(codes, minlength=125)
expected = small_count * exact_probability
common = expected > 20
obs_bins = np.append(observed[common], observed[~common].sum())
exp_bins = np.append(expected[common], expected[~common].sum())
chi_square = np.sum((obs_bins - exp_bins) ** 2 / exp_bins)
freedom = len(obs_bins) - 1
assert chi_square < freedom + 6 * np.sqrt(2 * freedom)

# ---- three-column example that can be followed by hand ----
_, hand_kinks = kink_matrix(1, q)
hand_sums, hand_log = backward_sums(hand_kinks, np.ones(3), 3, 2)
hand_z = hand_sums * np.exp(hand_log)[:, None]
hand_first = kink_probabilities(hand_kinks, np.ones(3), 3, 2)[0, 1]
assert np.isclose(hand_z[0, 1], 3 * q + 5 * q ** 3 + q ** 5, rtol=1e-12)
assert np.allclose(hand_z[1], [3 * q ** 2, 2 * q + q ** 3, 1 + q ** 2 + q ** 4], rtol=1e-12)

# ---- free step: recursion against Fourier quadrature ----
wide = 60
_, wide_kinks = kink_matrix(wide, q)
free_log_z = log_partition(wide_kinks, np.ones(2 * wide + 1), length, start + wide, end + wide)
phi = 2 * np.pi * np.arange(4096) / 4096
column_sum = (1 - q * q) / (1 - 2 * q * np.cos(phi) + q * q)
fourier_z = np.mean(column_sum ** length * np.cos((end - start) * phi))
assert abs(free_log_z - np.log(fourier_z)) < 1e-8
jump = np.arange(-200, 201)
jump_weight = q ** np.abs(jump).astype(float)
kink_variance = np.sum(jump ** 2 * jump_weight) / jump_weight.sum()
assert np.isclose(kink_variance, 2 * q / (1 - q) ** 2, rtol=1e-12)

# ---- rescaling on a very long step against diagonalization ----
long_length = 20000
eigenvalues, eigenvectors = np.linalg.eigh(kinks)
long_log_z = log_partition(kinks, no_potential, long_length, s_index, e_index)
spectral_log_z = long_length * np.log(eigenvalues[-1]) + np.log(
    eigenvectors[s_index, -1] * eigenvectors[e_index, -1])
assert abs(long_log_z - spectral_log_z) < 1e-6

# ---- the example: draw independent steps ----
tables = kink_probabilities(kinks, no_potential, length, e_index)
steps = draw_steps(tables, s_index, draws) - max_height
assert np.all(steps[:, -1] == end) and np.all(np.abs(steps) <= max_height)
mid = steps[:, length // 2].astype(float)
mid_probability = midpoint_distribution(kinks, no_potential, length, s_index, e_index)
exact_mid_square = np.sum(mid_probability * heights ** 2)
sample_mid_square = np.mean(mid ** 2)
mid_square_error = np.std(mid ** 2) / np.sqrt(draws)
assert abs(sample_mid_square - exact_mid_square) < 5 * mid_square_error
kink_length = np.abs(np.diff(steps, axis=1)).sum(axis=1)
kink_length_error = kink_length.std() / np.sqrt(draws)
shift = 1e-4
log_z_pair = [log_partition(kink_matrix(max_height, q * np.exp(sign * shift))[1],
                            no_potential, length, s_index, e_index) for sign in (1, -1)]
exact_kink_length = (log_z_pair[0] - log_z_pair[1]) / (2 * shift)
assert abs(kink_length.mean() - exact_kink_length) < 5 * kink_length_error
successive_correlation = np.corrcoef(mid[:-1], mid[1:])[0, 1]
assert abs(successive_correlation) < 5 / np.sqrt(draws)

# ---- rejection of free walks ----
log_z = log_partition(kinks, no_potential, length, s_index, e_index)
acceptance = np.exp(log_z - length * np.log((1 + q) / (1 - q)))
free_kinks = (rng.geometric(1 - q, (draws, length)) - rng.geometric(1 - q, (draws, length)))
walks = start + np.cumsum(free_kinks, axis=1)
accepted = np.mean((walks[:, -1] == end) & (np.abs(walks).max(axis=1) <= max_height))
assert abs(accepted - acceptance) < 5 * np.sqrt(acceptance * (1 - acceptance) / draws)


# ---- single-site Metropolis chains started from a straight step ----
def metropolis_mid_square(columns, replicas, checkpoints):
    straight = np.rint(np.linspace(start, end, columns + 1)).astype(np.int16)
    h = np.repeat(straight[:, None], replicas, axis=1)
    record = {}
    for sweep in range(1, max(checkpoints) + 1):
        for first in (1, 2):
            old = h[first:columns:2]
            left = h[first - 1:columns - 1:2]
            right = h[first + 1:columns + 1:2]
            move = 2 * rng.integers(0, 2, old.shape, dtype=np.int8) - 1
            trial = old + move
            cost = (np.abs(trial - left) + np.abs(right - trial)
                    - np.abs(old - left) - np.abs(right - old))
            accept = (cost <= 0) | (rng.random(old.shape, dtype=np.float32) < q * q)
            accept &= np.abs(trial) <= max_height
            h[first:columns:2] = np.where(accept, trial, old)
        if sweep in checkpoints:
            square = h[columns // 2].astype(float) ** 2
            record[sweep] = (square.mean(), square.std() / np.sqrt(replicas))
    return record


short_length = 40
short_chain = metropolis_mid_square(short_length, 1500, (1500,))[1500]
short_exact = np.sum(heights ** 2 * midpoint_distribution(
    kinks, no_potential, short_length, s_index, e_index))
assert abs(short_chain[0] - short_exact) < 5 * short_chain[1]
long_chain = metropolis_mid_square(length, 300, (100, 400, 1600))
assert long_chain[400][0] + 5 * long_chain[400][1] < exact_mid_square


# ---- size of what the model leaves out ----
def mid_mean_and_rms(limit=max_height, energy=kink_energy, multiple_kink_cost=0.0,
                     repulsion=0.0, drive=0.0):
    """drive = free-energy gain per added site divided by kT."""
    h = np.arange(-limit, limit + 1)
    size = np.abs(h[:, None] - h[None, :])
    matrix = np.exp(-(energy * size + multiple_kink_cost * np.maximum(size - 1, 0)) / kT)
    gap = limit + 1
    potential = repulsion * (1 / (gap - h) ** 2 + 1 / (gap + h) ** 2)
    p = midpoint_distribution(matrix, np.exp(-potential / kT + drive * h), length,
                              start + limit, end + limit)
    mean = np.sum(p * h)
    return mean, np.sqrt(np.sum(p * (h - mean) ** 2))


base_rms = mid_mean_and_rms()[1]
free_rms = mid_mean_and_rms(limit=wide)[1]
bridge_rms = np.sqrt(kink_variance * length / 4)
assert abs(free_rms ** 2 / bridge_rms ** 2 - 1) < 0.05   # finite-length correction of order 1/L
small_drive = 1e-5
free_response = mid_mean_and_rms(limit=wide, drive=small_drive)[0] / small_drive
bow_formula = kink_variance * length ** 2 / 8
assert abs(free_response / bow_formula - 1) < 0.05       # same finite-length correction
repulsion_strength, multiple_cost, energy_error = 0.03, 0.02, 0.01


def count_overhang_paths(columns, budget):
    """Self-avoiding paths with a backward edge and at most `budget` extra edges."""
    found = 0

    def extend(x, y, visited, extra, backward):
        nonlocal found
        if x == columns and backward:
            found += 1
        for dx, dy, cost in ((1, 0, 0), (-1, 0, 2), (0, 1, 1), (0, -1, 1)):
            point = (x + dx, y + dy)
            if 0 <= point[0] <= columns and point not in visited and extra + cost <= budget:
                extend(*point, visited | {point}, extra + cost, backward or dx < 0)

    extend(0, 0, frozenset({(0, 0)}), 0, False)
    return found


assert count_overhang_paths(4, 3) == 0
assert [count_overhang_paths(n, 4) for n in (3, 4, 5)] == [6, 8, 10]
overhangs_per_step = 2 * q ** 4 * length

# ---- output ----
print(f"kink energy {kink_energy:.3f} eV, temperature {temperature:.0f} K, kT {kT:.5f} eV")
print(f"kink weight q = {q:.5f}; free kink variance b^2 = {kink_variance:.5f} sites^2")
print(f"step length {length} columns = {length * spacing_nm:.1f} nm; spacing {spacing_nm} nm")
print(f"ends at {start} and {end} sites; neighbours at +-{neighbour_distance} sites"
      f" = {neighbour_distance * spacing_nm:.1f} nm")
print(f"hand example Z_2(-1,0,1) = {hand_z[2, 0]:.6f}, {hand_z[2, 1]:.6f}, {hand_z[2, 2]:.6f}")
print(f"hand example Z_1(-1,0,1) = {hand_z[1, 0]:.6f}, {hand_z[1, 1]:.6f}, {hand_z[1, 2]:.6f}")
print(f"hand example Z_0(0) = {hand_z[0, 1]:.6f}")
print(f"hand example P(first kink -1,0,+1) = {hand_first[0]:.5f}, {hand_first[1]:.5f},"
      f" {hand_first[2]:.5f}")
print(f"free kink P(+1) without end condition = {q * (1 - q) / (1 + q):.5f}")
print(f"enumeration: {len(all_paths)} paths, largest relative probability error {path_error:.1e}")
print(f"enumeration: chi-square {chi_square:.1f} for {freedom} degrees of freedom,"
      f" {small_count} draws")
print(f"ln Z free step: recursion {free_log_z:.8f}, Fourier {np.log(fourier_z):.8f}")
print(f"ln Z at {long_length} columns: recursion {long_log_z:.6f}, spectrum {spectral_log_z:.6f}")
print(f"ln Z of example = {log_z:.6f}")
print(f"number of independent draws = {draws}")
print(f"midpoint mean square: drawn {sample_mid_square:.3f} +- {mid_square_error:.3f},"
      f" exact {exact_mid_square:.3f} sites^2")
print(f"midpoint rms: exact {base_rms:.3f} sites = {base_rms * spacing_nm:.3f} nm")
print(f"total kink length: drawn {kink_length.mean():.3f} +- {kink_length_error:.3f},"
      f" exact {exact_kink_length:.3f} sites")
print(f"correlation of successive draws = {successive_correlation:.4f}")
for number in range(3):
    print(f"draw {number + 1}: heights at columns 0,50,100,150,200 ="
          f" {steps[number, ::50].tolist()} sites, kink length {kink_length[number]}")
print(f"free-walk rejection: accepted {accepted:.5f}, predicted {acceptance:.5f}")
print(f"Metropolis, {short_length} columns, 1500 sweeps: {short_chain[0]:.3f} +-"
      f" {short_chain[1]:.3f}, exact {short_exact:.3f} sites^2")
for sweep, (value, error) in long_chain.items():
    print(f"Metropolis, {length} columns, {sweep} sweeps: {value:.3f} +- {error:.3f} sites^2"
          f" ({value / exact_mid_square:.2f} of exact)")
print(f"midpoint rms without walls: {free_rms:.3f} sites; b sqrt(L)/2 = {bridge_rms:.3f} sites")
print(f"midpoint rms with repulsion {repulsion_strength} eV/n^2 per column:"
      f" {mid_mean_and_rms(repulsion=repulsion_strength)[1]:.3f} sites")
print(f"midpoint rms with {multiple_cost} eV per extra unit of a multiple kink:"
      f" {mid_mean_and_rms(multiple_kink_cost=multiple_cost)[1]:.3f} sites")
for limit in (max_height - 2, max_height + 2):
    print(f"midpoint rms with neighbours at +-{limit + 1} sites:"
          f" {mid_mean_and_rms(limit=limit)[1]:.3f} sites")
for change in (-energy_error, energy_error):
    print(f"midpoint rms with kink energy {kink_energy + change:.2f} eV:"
          f" {mid_mean_and_rms(energy=kink_energy + change)[1]:.3f} sites")
print(f"expected overhangs per step (leading order) = {overhangs_per_step:.4f}")
print(f"free bow per unit drive: computed {free_response:.1f}, b^2 L^2/8 = {bow_formula:.1f} sites")
for ratio in (1.001, 1.01):
    print(f"supersaturation ratio {ratio}: drive {1000 * kT * np.log(ratio):.4f} meV per site,"
          f" midpoint shift {mid_mean_and_rms(drive=np.log(ratio))[0]:.3f} sites")
print("all tests passed")
```

Printed output:

```
kink energy 0.120 eV, temperature 500 K, kT 0.04309 eV
kink weight q = 0.06172; free kink variance b^2 = 0.14022 sites^2
step length 200 columns = 50.0 nm; spacing 0.25 nm
ends at -2 and 2 sites; neighbours at +-8 sites = 2.0 nm
hand example Z_2(-1,0,1) = 0.003810, 0.061724, 1.000000
hand example Z_1(-1,0,1) = 0.011430, 0.123683, 1.003824
hand example Z_0(0) = 0.186348
hand example P(first kink -1,0,+1) = 0.00379, 0.66372, 0.33250
free kink P(+1) without end condition = 0.05455
enumeration: 125 paths, largest relative probability error 7.8e-16
enumeration: chi-square 85.5 for 96 degrees of freedom, 100000 draws
ln Z free step: recursion 21.84954814, Fourier 21.84954814
ln Z at 20000 columns: recursion 2416.903772, spectrum 2416.903772
ln Z of example = 21.821778
number of independent draws = 20000
midpoint mean square: drawn 6.201 +- 0.057, exact 6.174 sites^2
midpoint rms: exact 2.485 sites = 0.621 nm
total kink length: drawn 24.379 +- 0.035, exact 24.420 sites
correlation of successive draws = 0.0027
draw 1: heights at columns 0,50,100,150,200 = [-2, -4, -4, -1, 2] sites, kink length 24
draw 2: heights at columns 0,50,100,150,200 = [-2, 1, 0, -1, 2] sites, kink length 30
draw 3: heights at columns 0,50,100,150,200 = [-2, 1, -2, -2, 2] sites, kink length 40
free-walk rejection: accepted 0.05420, predicted 0.05507
Metropolis, 40 columns, 1500 sweeps: 1.719 +- 0.061, exact 1.730 sites^2
Metropolis, 200 columns, 100 sweeps: 0.757 +- 0.069 sites^2 (0.12 of exact)
Metropolis, 200 columns, 400 sweeps: 1.800 +- 0.138 sites^2 (0.29 of exact)
Metropolis, 200 columns, 1600 sweeps: 3.227 +- 0.256 sites^2 (0.52 of exact)
midpoint rms without walls: 2.634 sites; b sqrt(L)/2 = 2.648 sites
midpoint rms with repulsion 0.03 eV/n^2 per column: 1.721 sites
midpoint rms with 0.02 eV per extra unit of a multiple kink: 2.412 sites
midpoint rms with neighbours at +-6 sites: 2.100 sites
midpoint rms with neighbours at +-10 sites: 2.610 sites
midpoint rms with kink energy 0.11 eV: 2.672 sites
midpoint rms with kink energy 0.13 eV: 2.263 sites
expected overhangs per step (leading order) = 0.0058
free bow per unit drive: computed 693.7, b^2 L^2/8 = 701.1 sites
supersaturation ratio 1.001: drive 0.0431 meV per site, midpoint shift 0.599 sites
supersaturation ratio 1.01: drive 0.4287 meV per site, midpoint shift 4.381 sites
all tests passed
```
